# Hydrogen 1s–2s Two-Photon Excitation: Intermediate States in Length and Velocity Gauge: verification in Python

```python
# Hydrogen 1s->2s two-photon amplitude, length vs velocity gauge (Hartree atomic units,
# nonrelativistic, infinite nuclear mass, dipole approximation, z polarisation).
# Delta=E2s-E1s, x=En-E1s, P_n=<2s|z|n><n|z|1s>, G=1/(x-w1)+1/(x-w2),
# L_n=P_n G, V_n=-<2s|pz|n><n|pz|1s> G/(w1 w2).  Result under test: for w1+w2=Delta,
# V_n/L_n=-x(x-Delta)/(w1 w2), V_2p=0, and sum L = sum V = M over bound + continuum p states.
# Independent roads: quadrature of z and d/dz integrals, symbolic 2p terms, Laguerre-basis
# diagonalisation, Floquet avoided crossing in both gauges.
import numpy as np, mpmath as mp, sympy as sp
from scipy.special import eval_genlaguerre, roots_laguerre, gammaln
from scipy.integrate import quad
from scipy.linalg import eigh, eigvalsh
from scipy import constants as sc
from sympy.physics.hydrogen import R_nl

Delta = 0.375
w0 = Delta / 2
s3 = np.sqrt(3.0)
pref = 2**12.5 / 3
C_thr = pref * np.exp(-6.0)
P2 = -128 * np.sqrt(2) / 81
def close(a, b, tol): return abs(a - b) <= tol * abs(b)
def wL(x, w1, w2): return 1 / (x - w1) + 1 / (x - w2)
def wV(x, w1, w2): return -x * (x - Delta) / (w1 * w2) * wL(x, w1, w2)

# closed forms
def P_closed(n):
    if n == 2: return P2
    n = float(n)
    return pref * n**7 * (n-1)**(n-2) * (n-2)**(n-3) / ((n+1)**(n+2) * (n+2)**(n+3))
def P_bound(n):  # same expression, overflow-free, n >= 3
    return pref * n**7 / ((n*n-1)**2 * (n*n-4)**3) * np.exp(-2*n*(np.arctanh(1/n) + np.arctanh(2/n)))
def dPdE(k):
    return pref * np.exp(-2*(np.arctan(k) + np.arctan(2*k))/k) / (
        (1+k*k)**2 * (1+4*k*k)**3 * (-np.expm1(-2*np.pi/k)))
def bound_sum(wt, nmin, nmax=20000):
    n = np.arange(nmin, nmax + 1, dtype=float)
    return np.sum(P_bound(n) * wt(0.5 - 0.5/n**2)) + wt(0.5) * C_thr / (2*(nmax + 0.5)**2)
E_edges = [0.0, 0.25, 1.0, np.inf]
def cont_bands(wt):
    ke = np.sqrt(2 * np.array(E_edges))
    return [quad(lambda k: k * dPdE(k) * wt(0.5 + k*k/2), a, b, epsabs=1e-11, epsrel=1e-11,
                 limit=200)[0] for a, b in zip(ke[:-1], ke[1:])]
def spectral(wt): return P2 * wt(Delta) + bound_sum(wt, 3) + sum(cont_bands(wt))

# direct radial quadrature; d1, d2 are r dR/dr of 1s and 2s
xg, wg = np.polynomial.legendre.leggauss(260)
r, wr = 40 * (xg + 1), 40 * wg
u1, d1 = 2*r*np.exp(-r), -2*r*np.exp(-r)
u2, d2 = r*(1 - r/2)*np.exp(-r/2)/np.sqrt(2), r*(r/4 - 1)*np.exp(-r/2)/np.sqrt(2)
def products(u):
    f = lambda g: np.sum(wr * u * g) / s3
    return f(r*u2) * f(r*u1), f(d2) * f(d1)
def u_np(n):
    rho = 2 * r / n
    return r*np.sqrt((2/n)**3/(2*n*(n+1)*n*(n-1)))*np.exp(-rho/2)*rho*eval_genlaguerre(n-2, 3, rho)
rows = []
for n in list(range(2, 9)) + [20, 40]:
    x = 0.5 - 0.5 / n**2
    zz, dd = products(u_np(n))
    assert close(zz, P_closed(n), 1e-9)
    assert abs(dd - x*(x - Delta)*P_closed(n)) < 1e-12
    if n > 2:
        assert close(P_bound(float(n)), zz, 1e-9) and zz > 0 and dd > 0
    if n <= 8:
        rows.append((n, x, zz, zz*wL(x, w0, w0), -dd*wL(x, w0, w0)/w0**2))
assert close(40**3 * products(u_np(40))[0], C_thr, 1e-2)
for k in (0.2, 0.6, 1.2):
    u = np.sqrt(2/(np.pi*k)) * np.array([float(mp.re(mp.coulombf(1, -1/k, k*ri))) for ri in r])
    zz, dd = products(u)
    x = 0.5 + k*k/2
    assert close(zz, dPdE(k), 1e-7) and close(dd, x*(x - Delta)*dPdE(k), 1e-7)

# exact 2p terms
rs = sp.symbols('r', positive=True)
integ = lambda f: sp.integrate(sp.expand(f), (rs, 0, sp.oo))
R1, R2, Rp = R_nl(1, 0, rs, 1), R_nl(2, 0, rs, 1), R_nl(2, 1, rs, 1)
assert sp.simplify(integ(Rp * sp.diff(R2, rs) * rs**2)) == 0
P2_exact = sp.simplify(integ(Rp*R2*rs**3) * integ(Rp*R1*rs**3) / 3)
assert sp.simplify(P2_exact + 128*sp.sqrt(2)/81) == 0

# sum rules
z2 = np.sum(wr * u2 * r**2 * u1) / 3
closure = spectral(lambda x: 1.0 + 0*x)
trk = spectral(lambda x: 2*x - Delta)
assert close(z2, -512*np.sqrt(2)/729, 1e-10) and close(closure, z2, 1e-8) and abs(trk) < 1e-8

# Laguerre-basis pseudostates for the potential -exp(-mu r)/r
def basis(N, lam, mu=0.0):
    xq, wq = roots_laguerre(90)
    rq = xq / (2*lam)
    out = []
    for l in (0, 1):
        U, dU = [], []
        for j in range(N):
            c = np.exp(0.5*(gammaln(j+1) - gammaln(j+2*l+3))) * np.sqrt(wq) * xq**(l+1)
            Lg = eval_genlaguerre(j, 2*l+2, xq)
            dL = -eval_genlaguerre(j-1, 2*l+3, xq) if j else 0*xq
            U.append(c*Lg); dU.append(2*lam*c*(((l+1)/xq - 0.5)*Lg + dL))
        U, dU = np.array(U), np.array(dU)
        H = 0.5*dU@dU.T + (U*(l*(l+1)/(2*rq**2) - np.exp(-mu*rq)/rq))@U.T
        E, v = eigh(H, U@U.T)
        v = v * np.sign(v.T @ U[:, 0])
        out.append((E, v.T@U, v.T@dU))
    (Es, Us, dUs), (Ep, Up, _) = out
    return Es, Ep, (Up*rq)@Us.T/s3, Up@(dUs - Us/rq).T/s3
def terms(B, w1, w2):
    Es, Ep, Z, D = B
    G = wL(Ep - Es[0], w1, w2)
    return Z[:, 1]*Z[:, 0]*G, -D[:, 1]*D[:, 0]*G/(w1*w2)
B = basis(30, 0.7)
totals = {}
for w1 in (w0, 0.25, 0.3, 0.36):
    w2 = Delta - w1
    ML, MV = spectral(lambda x: wL(x, w1, w2)), spectral(lambda x: wV(x, w1, w2))
    bL, bV = terms(B, w1, w2)
    assert close(bL.sum(), ML, 1e-8) and close(bV.sum(), MV, 1e-8) and close(bV.sum(), bL.sum(), 1e-8)
    assert close(bL[0], Delta*P2/(w1*w2), 1e-9) and abs(bV[0]) < 1e-8
    assert bL[0] < bV.sum() < 0
    totals[w1] = (ML, MV, bL.sum(), bV.sum(), bL[0])
M = totals[w0][2]
cumL, cumV = np.cumsum([t[3] for t in rows]), np.cumsum([t[4] for t in rows])
assert np.all(np.diff(cumL) > 0) and np.all(np.diff(cumV) < 0) and cumL[-1] < M < cumV[-1]
fL, fV = (lambda x: wL(x, w0, w0)), (lambda x: wV(x, w0, w0))
restL, restV = bound_sum(fL, 9), bound_sum(fV, 9)
bndL, bndV = cumL[-1] + restL, cumV[-1] + restV
cL, cV = cont_bands(fL), cont_bands(fV)
assert close(bndL + sum(cL), M, 1e-8) and close(bndV + sum(cV), M, 1e-8)
assert abs(bndL - bndV) > 1.0
# soft-photon pole from the velocity sum without 2p; the next term is linear in w2
ws = 1e-4
pole = terms(B, Delta - ws, ws)[1][1:].sum() * (Delta - ws) * ws
assert close(pole, Delta*P2, 2e-3)
# off the energy shell
wa, wb = 0.2, 0.185
eps = wa + wb - Delta
oL, oV = [t.sum() for t in terms(B, wa, wb)]
S1, S2 = spectral(lambda x: 1/(x - wa)), spectral(lambda x: 1/(x - wb))
off = -eps*(S1/wb + S2/wa) - eps*z2/(wa*wb)
assert close(oV - oL, off, 1e-7) and abs(off) > 0.1
# screened potential lifts the 2s-2p degeneracy
mu = 0.05
By = basis(30, 0.7, mu)
wy = (By[0][1] - By[0][0]) / 2
yL, yV = terms(By, wy, wy)
split = By[1][0] - By[0][1]
assert close(yV.sum(), yL.sum(), 1e-7) and abs(yV[0]) > 0.05
assert close(yV[0]/yL[0], -split*(By[1][0] - By[0][0])/wy**2, 1e-5)

# Floquet gap of |1s,0> and |2s,-2> for E0 cos(wt) with ionisation left out: the scale is
# chosen so that no pseudostate lies near E2s+w, the energy reached when a third photon
# ionises 2s.  This isolates the two-photon coupling E0^2|M|/4; with ionisation included
# the real quasi-energy gap on resonance is only 0.58 of it.
BF = max((basis(20, lam) for lam in np.linspace(0.6, 0.9, 7)),
         key=lambda b: np.min(abs(b[1] - (b[0][1] + w0))))
def floquet_gap(E0, w, gauge):
    Es, Ep, Z, D = BF
    N = len(Es); ks = [1, 0, -1, -2, -3]
    H = np.zeros((5*N, 5*N)); sl = lambda i: slice(i*N, (i+1)*N)
    for i, k in enumerate(ks):
        H[sl(i), sl(i)] = np.diag((Ep if k % 2 else Es) + k*w - Es[0])
        for j, q in enumerate(ks):
            if k % 2 and abs(k - q) == 1:
                blk = E0/2*Z if gauge == 'L' else (k - q)*E0/(2*w)*D
                H[sl(i), sl(j)] = blk; H[sl(j), sl(i)] = blk.T
            if gauge == 'V' and abs(k - q) == 2: H[sl(i), sl(j)] = -E0**2/(8*w*w)*np.eye(N)
    if gauge == 'V': H += E0**2/(4*w*w)*np.eye(5*N)
    e = eigvalsh(H); e = e[np.argsort(abs(e))[:2]]
    return abs(e[0] - e[1])
E0 = 1e-4
rabi = E0**2 * abs(M) / 4
gaps = {}
for g in 'LV':
    t = np.array([-2.0, 0.0, 2.0]); wc = (BF[0][1] - BF[0][0]) / 2
    a, b, c = np.polyfit(t, [(floquet_gap(E0, wc + ti*1e-8, g)/1e-8)**2 for ti in t], 2)
    gaps[g] = np.sqrt(c - b*b/(4*a)) * 1e-8
    assert close(gaps[g], rabi, 1e-3)  # fourth-order field terms and eigenvalue rounding

au_pol = sc.physical_constants['atomic unit of electric polarizability'][0]
Eh = sc.physical_constants['Hartree energy'][0]
print("units: energies Eh, P in a0^2, L V M in a0^2/Eh")
print(f"Delta = {Delta} Eh, w1 = w2 = {w0} Eh, w1*w2 = {w0*w0:.8f} Eh^2")
print("  n  x(Eh)     P          L          V          V/L")
for n, x, P, L, V in rows:
    print(f"{n:3d} {x:.6f} {P:10.6f} {L:10.6f} {round(V, 9)+0.0:10.6f} {round(V/L, 9)+0.0:9.5f}")
for (n, *_), a, b in zip(rows, cumL, cumV):
    print(f"running sum to {n}p: L = {a:10.6f}  V = {round(b, 9)+0.0:10.6f}")
print(f"n>=9 bound: L = {restL:.6f}  V = {restV:.6f}")
print(f"all bound: L = {bndL:.6f}  V = {bndV:.6f}")
for a, b, l, v in zip(E_edges[:-1], E_edges[1:], cL, cV):
    print(f"continuum E {a}-{b} Eh: L = {l:.6f}  V = {v:.6f}")
print(f"all continuum: L = {sum(cL):.6f}  V = {sum(cV):.6f}")
print(f"total M: L = {bndL+sum(cL):.8f}  V = {bndV+sum(cV):.8f}")
print(f"basis (30 functions) M: L = {totals[w0][2]:.8f}  V = {totals[w0][3]:.8f}")
print(f"M/2 (one ordering) = {M/2:.8f} a0^2/Eh")
print(f"L_2p/M = {rows[0][3]/M:.5f}; exact P_2 = {P2_exact} a0^2")
print(f"continuum share of M: L = {sum(cL)/M:.5f}  V = {sum(cV)/M:.5f}")
print(f"threshold density C = {C_thr:.6f} a0^2/Eh")
print(f"sum P = {closure:.8f}, <2s|z^2|1s> = {z2:.8f} a0^2")
print(f"sum (2x-Delta)P = {trk:.1e}; its 2p part = {Delta*P2:.6f} a0^2 Eh")
print(f"M = {M*au_pol:.5e} C^2 m^2/J")
print(f"wavelength = {sc.h*sc.c/(w0*Eh)*1e9:.3f} nm")
print(f"Omega/(2 pi I) = {abs(M)*au_pol/(2*sc.c*sc.epsilon_0*sc.h):.5e} Hz/(W/m^2)")
print(f"E0 = {E0} a.u.: E0^2|M|/4 = {rabi:.4e} Eh")
print(f"Floquet gap without ionisation: L = {gaps['L']:.4e}  V = {gaps['V']:.4e} Eh")
t3 = totals[0.3]
print(f"w1=0.3 w2=0.075 Eh: M_L = {t3[0]:.6f} M_V = {t3[1]:.6f} L_2p = {t3[4]:.6f}")
print(f"w2 = {ws} Eh: w1 w2 M_V = {pole:.6f} a0^2 Eh")
print(f"off shell w1={wa} w2={wb} eps={eps:.3f} Eh: L = {oL:.6f} V = {oV:.6f}")
print(f"off shell: S1 = {S1:.6f} S2 = {S2:.6f} predicted V-L = {off:.6f}")
print(f"screened mu={mu}/a0: E1s={By[0][0]:.6f} E2s={By[0][1]:.6f} E2p={By[1][0]:.6f} Eh")
print(f"screened: E2p-E2s = {split:.6f} Eh, w = {wy:.6f} Eh")
print(f"screened: L_2p = {yL[0]:.6f} V_2p = {yV[0]:.6f} ratio = {yV[0]/yL[0]:.6f}")
print(f"screened totals: L = {yL.sum():.6f} V = {yV.sum():.6f}")
print("done: every assertion held")
```

Output:

```
units: energies Eh, P in a0^2, L V M in a0^2/Eh
Delta = 0.375 Eh, w1 = w2 = 0.1875 Eh, w1*w2 = 0.03515625 Eh^2
  n  x(Eh)     P          L          V          V/L
  2 0.375000  -2.234807 -23.837937   0.000000   0.00000
  3 0.444444   0.527852   4.108689  -3.607079  -0.87791
  4 0.468750   0.130187   0.925774  -1.157217  -1.25000
  5 0.480000   0.053842   0.368152  -0.527783  -1.43360
  6 0.486111   0.027943   0.187155  -0.287536  -1.53635
  7 0.489796   0.016514   0.109254  -0.174734  -1.59933
  8 0.492188   0.010624   0.069739  -0.114416  -1.64062
running sum to 2p: L = -23.837937  V =   0.000000
running sum to 3p: L = -19.729248  V =  -3.607079
running sum to 4p: L = -18.803475  V =  -4.764296
running sum to 5p: L = -18.435323  V =  -5.292079
running sum to 6p: L = -18.248167  V =  -5.579616
running sum to 7p: L = -18.138913  V =  -5.754350
running sum to 8p: L = -18.069173  V =  -5.868766
n>=9 bound: L = 0.226003  V = -0.387791
all bound: L = -17.843171  V = -6.256557
continuum E 0.0-0.25 Eh: L = 1.946065  V = -6.169100
continuum E 0.25-1.0 Eh: L = 0.182943  V = -2.620104
continuum E 1.0-inf Eh: L = 0.006851  V = -0.661550
all continuum: L = 2.135860  V = -9.450753
total M: L = -15.70731084  V = -15.70731084
basis (30 functions) M: L = -15.70731084  V = -15.70731084
M/2 (one ordering) = -7.85365542 a0^2/Eh
L_2p/M = 1.51763; exact P_2 = -128*sqrt(2)/81 a0^2
continuum share of M: L = -0.13598  V = 0.60168
threshold density C = 4.786155 a0^2/Eh
sum P = -0.99324739, <2s|z^2|1s> = -0.99324739 a0^2
sum (2x-Delta)P = 5.6e-17; its 2p part = -0.838052 a0^2 Eh
M = -2.58979e-40 C^2 m^2/J
wavelength = 243.005 nm
Omega/(2 pi I) = 7.36221e-05 Hz/(W/m^2)
E0 = 0.0001 a.u.: E0^2|M|/4 = 3.9268e-08 Eh
Floquet gap without ionisation: L = 3.9268e-08  V = 3.9268e-08 Eh
w1=0.3 w2=0.075 Eh: M_L = -27.598387 M_V = -27.598387 L_2p = -37.246777
w2 = 0.0001 Eh: w1 w2 M_V = -0.837494 a0^2 Eh
off shell w1=0.2 w2=0.185 eps=0.010 Eh: L = -16.253305 V = -15.137647
off shell: S1 = -8.521766 S2 = -7.731539 predicted V-L = 1.115658
screened mu=0.05/a0: E1s=-0.451816 E2s=-0.081771 E2p=-0.080740 Eh
screened: E2p-E2s = 0.001031 Eh, w = 0.185023 Eh
screened: L_2p = -24.396357 V_2p = 0.272594 ratio = -0.011174
screened totals: L = -15.792585 V = -15.792585
done: every assertion held
```
